# Temperature dependence of long-wavelength screening in one two-dimensional subband: a program that tests the result

```python
"""Result under test: the long-wavelength screening wave vector of one
two-dimensional parabolic subband at fixed sheet density n is
    q_s(T) = q_s(0) * (1 - exp(-E_F/kT)),   q_s(0) = e^2 D / (2 eps),
D = g m/(2 pi hbar^2): density of states, g: spin times valley degeneracy,
E_F = n/D: zero-temperature Fermi energy from the subband bottom,
eps = kappa eps0: permittivity, mu: chemical potential from the same bottom.
Internal units: eV and nm.  Example: GaAs well, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit, j0

# Inputs
mass_ratio, kappa, g = 0.067, 12.9, 2
n = 6e11 * 1e-14                      # nm^-2
well_width, barrier = 10.0, 0.23      # nm, eV
alpha = 0.6                           # nonparabolicity, 1/eV
impurity_distance = 15.0              # nm from the sheet
k_B = const.k / const.e               # eV/K

A = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18  # hbar^2/2m
C = const.e / (2 * const.epsilon_0 * kappa) * 1e9                 # e^2/(2 eps)
D = g / (4 * np.pi * A)
E_F = n / D
k_F = np.sqrt(4 * np.pi * n / g)
q_zero = C * D


def formula_factor(density, kT):
    return -np.expm1(-density / (D * kT))


def mu_formula(density, kT):
    return kT * np.log(np.expm1(density / (D * kT)))


def box_response(density, kT, length=600.0):
    """mu and dn/dmu from a sum over the states of a periodic square box."""
    dk = 2 * np.pi / length
    top = int(np.sqrt((0.1 + 40 * kT) / A) / dk) + 1
    k = dk * np.arange(-top, top + 1)
    energy = A * (k[:, None]**2 + k[None, :]**2)

    def find_mu(target):
        def excess(mu):
            return g * expit((mu - energy) / kT).sum() / length**2 - target
        return brentq(excess, -0.5, 0.5, xtol=1e-13)

    step = 1e-3 * density
    slope = 2 * step / (find_mu(density + step) - find_mu(density - step))
    return find_mu(density), slope


# Screening factor at fixed density: box sum against formula
rows = []
for T in (20.0, 77.0, 300.0):
    mu_box, slope = box_response(n, k_B * T)
    factor = formula_factor(n, k_B * T)
    assert abs(slope / D / factor - 1) < 1e-4
    assert abs(mu_box - mu_formula(n, k_B * T)) < 1e-6
    assert abs(expit(mu_box / (k_B * T)) - slope / D) < 1e-4
    rows.append((T, mu_box, slope / D, factor))

kT = k_B * 300.0
mu = mu_formula(n, kT)
factor = formula_factor(n, kT)
q_s = q_zero * factor
q_debye = C * n / kT

# Dilute limit: the box sum approaches the Debye form n/kT
n_dilute = n / 100
dilute_ratio = box_response(n_dilute, kT)[1] / (n_dilute / kT)
assert abs(dilute_ratio - 1) < 0.01


def sheet_kernel(q):
    """Potential in the sheet for unit sigma/eps, from Poisson's equation."""
    h, half = 0.1, 12000
    size = 2 * half + 1
    bands = np.zeros((3, size))
    bands[0, 1:] = -1 / h**2
    bands[1] = 2 / h**2 + q**2
    bands[2, :-1] = -1 / h**2
    source = np.zeros(size)
    source[half] = 1 / h
    return solve_banded((1, 1), bands, source)[half]


def cosine_response(q, V=1e-4, n_k=24):
    """-(density amplitude)/V for electrons in V cos(qx), by diagonalization."""
    top = int(np.ceil(1.4 / q)) + 3
    waves = q * np.arange(-top, top + 1)
    ky = np.arange(-1.5, 1.5001, 0.02)
    coupling = np.full(len(waves) - 1, V / 2)
    amplitude = 0.0
    for j in range(n_k):
        kx = waves + q * ((j + 0.5) / n_k - 0.5)
        H = np.diag(A * kx**2) + np.diag(coupling, 1) + np.diag(coupling, -1)
        E, c = eigh(H)
        occ = expit((mu - E[:, None] - A * ky**2) / kT).sum(axis=1)
        occ *= g * 0.02 / (2 * np.pi)
        overlap = (c[1:] * c[:-1]).sum(axis=0)
        amplitude += 2 * (occ * overlap).sum() * q / n_k / (2 * np.pi)
    return -amplitude / V


def finite_q_factor(q):
    """Static response divided by D at wave vector q."""
    def integrand(phi):
        energy = A * (q / 2 * np.sin(phi))**2
        return np.sin(phi) * expit((mu - energy) / kT)
    return quad(integrand, 0, np.pi / 2)[0]


for q in (0.1 * k_F, k_F, 2 * k_F):
    assert abs(sheet_kernel(q) * 2 * q - 1) < 1e-3
    assert abs(cosine_response(q) / D / finite_q_factor(q) - 1) < 1e-3

# Whole screening loop at small q: external over total potential
q_small = 0.1 * k_F
ratio_ext_total = 1 + 2 * C * sheet_kernel(q_small) * cosine_response(q_small)
q_micro = q_small * (ratio_ext_total - 1)
assert abs(q_micro / q_s - 1) < 3e-3   # remainder of order (q/k_F)^2

# Well levels, second subband and thickness
h = 0.1
z = (np.arange(600) + 0.5) * h - 30.0
V_well = np.where(abs(z) > well_width / 2, barrier, 0.0)
levels, states = eigh_tridiagonal(2 * A / h**2 + V_well,
                                  np.full(len(z) - 1, -A / h**2),
                                  select='i', select_range=(0, 1))
gap = levels[1] - levels[0]
offsets = np.array([0.0, gap])
mu_two = brentq(lambda m: D * kT * np.logaddexp(0, (m - offsets) / kT).sum()
                - n, -0.5, 0.5)
upper_share = D * kT * np.logaddexp(0, (mu_two - gap) / kT) / n
two_band_change = expit((mu_two - offsets) / kT).sum() / factor - 1
profile = states[:, 0]**2
distance = abs(z[:, None] - z[None, :])
form_factor = profile @ np.exp(-k_F * distance) @ profile

# Nonparabolic density of states, energy counted from the band edge
E = np.linspace(0, 1.2, 20001)
dos = D * (1 + 2 * alpha * (levels[0] + E))
mu_np = brentq(lambda m: np.trapezoid(dos * expit((m - E) / kT), E) - n
               if hasattr(np, 'trapezoid') else
               np.trapz(dos * expit((m - E) / kT), E) - n, -0.5, 0.5)
occ = expit((mu_np - E) / kT)
weights = np.full(len(E), E[1] - E[0])
weights[[0, -1]] /= 2
nonpar_change = (weights * dos * occ * (1 - occ)).sum() / kT / (D * factor) - 1

# First-order exchange free energy per area from the density matrix
node_k, weight_k = np.polynomial.legendre.leggauss(500)
node_r, weight_r = np.polynomial.legendre.leggauss(600)


def exchange_energy(density, kT_x):
    mu_x = mu_formula(density, kT_x)
    k_top = np.sqrt((max(mu_x, 0) + 40 * kT_x) / A)
    k = k_top * (node_k + 1) / 2
    r_top = 60 / np.sqrt(4 * np.pi * density / g)
    r = r_top * (node_r + 1) / 2
    weight = weight_k * k_top / 2 * k * expit((mu_x - A * k**2) / kT_x)
    rho = g / (2 * np.pi) * (j0(np.outer(r, k)) @ weight)
    return -C / (2 * g) * (weight_r * r_top / 2 * rho**2).sum()


def exchange_curvature(kT_x):
    s = 0.05 * n
    return (exchange_energy(n + s, kT_x) - 2 * exchange_energy(n, kT_x)
            + exchange_energy(n - s, kT_x)) / s**2


bohr = const.physical_constants['Bohr radius'][0] * 1e9 * kappa / mass_ratio
r_s = 1 / (bohr * np.sqrt(np.pi * n))
assert abs(q_zero * bohr / 2 - 1) < 1e-6
cold_exchange = D * exchange_curvature(0.03 * E_F)
assert abs(cold_exchange / (-np.sqrt(2) * r_s / np.pi) - 1) < 0.02
warm_exchange = D * factor * exchange_curvature(kT)
exchange_change = 1 / (1 + warm_exchange) - 1


def impurity_potential(q_screen):
    """Magnitude in the sheet directly opposite one elementary charge."""
    d = impurity_distance
    value = quad(lambda x: np.exp(-x) * x / (x + q_screen * d)
                 if q_screen > 0 else np.exp(-x), 0, 50)[0]
    return C / (2 * np.pi) * value / d


V_bare, V_cold, V_warm = [impurity_potential(x) for x in (0.0, q_zero, q_s)]

print(f"mass ratio {mass_ratio}, kappa {kappa}, degeneracy g {g}")
print(f"sheet density n = {n*1e14:.2e} cm^-2")
print(f"well width {well_width:.0f} nm, barrier {barrier:.2f} eV")
print(f"density of states D = {D*1e14:.4e} eV^-1 cm^-2")
print(f"Fermi energy E_F = {E_F*1e3:.2f} meV")
print(f"Fermi wave vector k_F = {k_F:.4f} nm^-1")
print(f"effective Bohr radius = {bohr:.2f} nm, r_s = {r_s:.3f}")
print(f"q_s(0) = {q_zero:.4f} nm^-1 = {q_zero*1e7:.3e} cm^-1")
for T, mu_box, box, form in rows:
    print(f"T = {T:.0f} K: kT = {k_B*T*1e3:.3f} meV, "
          f"E_F/kT = {E_F/(k_B*T):.4f}")
    print(f"  mu from box sum = {mu_box*1e3:.3f} meV")
    print(f"  factor: box sum {box:.6f}, formula {form:.6f}")
    print(f"  q_s = {q_zero*form:.4f} nm^-1")
print(f"q_s(300 K) = {q_s*1e7:.3e} cm^-1, 1/q_s = {1/q_s:.2f} nm")
print(f"factor at 300 K with mu put for E_F (wrong) = {-np.expm1(-mu/kT):.4f}")
print(f"Debye form at 300 K = {q_debye:.4f} nm^-1")
print(f"box sum / Debye form at n/100, 300 K = {dilute_ratio:.5f}")
print(f"q_s from cosine potential, q = 0.1 k_F, 300 K = {q_micro:.5f} nm^-1")
print(f"q_s from formula, 300 K = {q_s:.5f} nm^-1")
print(f"impurity at {impurity_distance:.0f} nm: bare {V_bare*1e3:.2f} meV")
print(f"  screened with q_s(0): {V_cold*1e3:.2f} meV")
print(f"  screened with q_s(300 K): {V_warm*1e3:.2f} meV")
print(f"  last value over kT at 300 K = {V_warm/kT:.3f}")
print("Neglected effects at 300 K:")
print(f"  well levels {levels[0]*1e3:.1f} and {levels[1]*1e3:.1f} meV, "
      f"gap {gap*1e3:.1f} meV")
print(f"  share of electrons in second subband = {100*upper_share:.2f} %")
print(f"  change of q_s by second subband = {100*two_band_change:+.2f} %")
print(f"  Boltzmann factor, barrier edge to lowest level = "
      f"{np.exp(-(barrier-levels[0])/kT):.1e}")
print(f"  change of q_s by nonparabolicity ({alpha} eV^-1) = "
      f"{100*nonpar_change:+.2f} %")
for label, q in (("k_F", k_F), ("2 k_F", 2 * k_F)):
    print(f"  response at q = {label} over q=0 value = "
          f"{finite_q_factor(q)/factor:.4f}")
print(f"  thickness form factor at q = k_F = {form_factor:.4f}")
print(f"  exchange share of dmu/dn near T = 0 = {cold_exchange:+.3f}")
print(f"  exchange share of dmu/dn at 300 K = {warm_exchange:+.3f}")
print(f"  change of q_s by first-order exchange (thin sheet, test charge only) = {100*exchange_change:+.1f} %")
print("verified")
```

Running it gives:

```
mass ratio 0.067, kappa 12.9, degeneracy g 2
sheet density n = 6.00e+11 cm^-2
well width 10 nm, barrier 0.23 eV
density of states D = 2.7988e+13 eV^-1 cm^-2
Fermi energy E_F = 21.44 meV
Fermi wave vector k_F = 0.1942 nm^-1
effective Bohr radius = 10.19 nm, r_s = 0.715
q_s(0) = 0.1963 nm^-1 = 1.963e+06 cm^-1
T = 20 K: kT = 1.723 meV, E_F/kT = 12.4387
  mu from box sum = 21.438 meV
  factor: box sum 0.999992, formula 0.999996
  q_s = 0.1963 nm^-1
T = 77 K: kT = 6.635 meV, E_F/kT = 3.2308
  mu from box sum = 21.170 meV
  factor: box sum 0.960476, formula 0.960476
  q_s = 0.1885 nm^-1
T = 300 K: kT = 25.852 meV, E_F/kT = 0.8292
  mu from box sum = 6.615 meV
  factor: box sum 0.563623, formula 0.563623
  q_s = 0.1106 nm^-1
q_s(300 K) = 1.106e+06 cm^-1, 1/q_s = 9.04 nm
factor at 300 K with mu put for E_F (wrong) = 0.2258
Debye form at 300 K = 0.1628 nm^-1
box sum / Debye form at n/100, 300 K = 0.99586
q_s from cosine potential, q = 0.1 k_F, 300 K = 0.11057 nm^-1
q_s from formula, 300 K = 0.11064 nm^-1
impurity at 15 nm: bare 7.44 meV
  screened with q_s(0): 1.61 meV
  screened with q_s(300 K): 2.30 meV
  last value over kT at 300 K = 0.089
Neglected effects at 300 K:
  well levels 32.1 and 122.7 meV, gap 90.6 meV
  share of electrons in second subband = 4.31 %
  change of q_s by second subband = +3.42 %
  Boltzmann factor, barrier edge to lowest level = 4.7e-04
  change of q_s by nonparabolicity (0.6 eV^-1) = +3.24 %
  response at q = k_F over q=0 value = 0.9392
  response at q = 2 k_F over q=0 value = 0.7580
  thickness form factor at q = k_F = 0.6211
  exchange share of dmu/dn near T = 0 = -0.322
  exchange share of dmu/dn at 300 K = -0.225
  change of q_s by first-order exchange (thin sheet, test charge only) = +29.0 %
verified
```
